# Why full spin polarization quadruples resistivity in the strong-screening Born limit

**Question**

I have a two-dimensional electron gas with one isotropic valley, treated as a sheet of zero thickness. The scatterers are charged impurities lying in the same sheet. A magnetic field in the plane polarizes the spins completely while the electron density stays fixed. I am asked to show that, for strong Thomas-Fermi screening, the resistivity becomes four times its zero-field value.

My attempt gives two. The polarized gas has half the density of states, so it screens half as well, and the screened potential doubles. Its square gives a factor 4. But the golden rule also contains a density of final states, and that has been halved, so I end up with $4\times\frac12=2$. I also don't see why the larger Fermi wavevector of the polarized gas plays no part. Where is my mistake, and how close to four should I expect to be with realistic parameters?

**Answer**

Your factor $\frac12$ is the mistake. The density of states that screens and the density of states that receives a scattered electron are different quantities. Screening uses all occupied spin species, because each of them responds to the charge. Impurity scattering conserves spin, so an electron can only go to states of its own species, and their density is the same before and after polarization.

The factor 4 then follows, but as a limit of a specific model: zero temperature, uncorrelated impurities, a field that acts on spin alone, linear random-phase screening, and scattering to lowest order in the impurity charge $Ze$ (the Born approximation). The last two conditions matter a great deal for real numbers.

**Filling the bands**

Let $g=2$ for the unpolarized gas and $g=1$ for the polarized one. Each species has the density of states
$$N_1=\frac{m}{2\pi\hbar^2}.$$
A Fermi disk holds $k_F^2/4\pi$ electrons per area and species, so $n=gk_F^2/4\pi$ and
$$k_F=\sqrt{4\pi n/g}.$$
At fixed $n$, polarization raises $k_F$ by $\sqrt2$. The Fermi energy goes from $E_F=\pi\hbar^2n/m$ to $2E_F$. For free electrons the minority band is empty once the Zeeman splitting reaches the majority Fermi energy, $g^*\mu_BB\ge 2E_F$.

**Screening, and why $k_F$ drops out of it**

A static potential energy $U(q)$ induces the density $\delta n=-\Pi(q)U(q)$, where first-order perturbation theory gives
$$\Pi(q)=g\int\!\frac{d^2k}{(2\pi)^2}\,\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}} .$$
In the second term substitute $\mathbf k\to-\mathbf k-\mathbf q$. It becomes equal to the first, so the result is twice the principal value of the first term. Take $\mathbf q$ along $x$. Then $E_{\mathbf k+\mathbf q}-E_{\mathbf k}=(\hbar^2q/m)(k_x+q/2)$, and the $k_y$ integral gives the chord $2\sqrt{k_F^2-k_x^2}$. With $k_x=k_F\cos\varphi$ and $c=q/2k_F$,
$$\Pi=\frac{g\,m\,k_F}{\pi^2\hbar^2q}\,I,\qquad I=\mathrm P\!\!\int_0^\pi\!\frac{\sin^2\varphi}{\cos\varphi+c}\,d\varphi .$$
Write $\sin^2\varphi=(1-c^2)+(c-\cos\varphi)(c+\cos\varphi)$, so that
$$I=(1-c^2)\,\mathrm P\!\!\int_0^\pi\!\frac{d\varphi}{\cos\varphi+c}+\int_0^\pi(c-\cos\varphi)\,d\varphi .$$
The second integral is $\pi c$. For $c<1$ the first vanishes: with $\tan(\varphi/2)=u\sqrt{(1+c)/(1-c)}$ it is proportional to $\mathrm P\int_0^\infty du/(1-u^2)$, and $u\to1/u$ maps the part above $u=1$ onto minus the part below. Hence $I=\pi c=\pi q/2k_F$, and
$$\Pi(q)=\frac{g\,m}{2\pi\hbar^2}=gN_1\qquad(q\le 2k_F),$$
where the end point follows by continuity. Beyond $2k_F$ the first integral equals $\pi/\sqrt{c^2-1}$, and $\Pi$ falls by the factor $1-\sqrt{1-1/c^2}$.

Elastic scattering through an angle $\theta$ transfers $q=2k_F\sin(\theta/2)\le2k_F$. In both end states every collision therefore stays on the plateau. At partial polarization the majority electrons can transfer more than twice the minority $k_F$, so this argument does not cover intermediate fields.

The bare interaction in the sheet is $v(q)=e^2/2\varepsilon q$, with $\varepsilon$ the permittivity of the host. An attractive impurity contributes $-Zv$ and the induced density contributes $v\,\delta n$:
$$U=-Zv-v\,\Pi U\quad\Rightarrow\quad |U|=\frac{Zv}{1+v\Pi}=\frac{Z}{2\varepsilon q/e^2+gN_1}.$$
Define the effective Bohr radius $a=4\pi\varepsilon\hbar^2/(me^2)$. Then $2\varepsilon/e^2=N_1a$, and
$$|U(q)|=\frac{Z}{N_1\,(qa+g)},\qquad q_{TF}=\frac ga .$$
Strong screening means $qa\ll g$ for all relevant $q$, or $2k_F\ll q_{TF}$. The potential then loses its dependence on $q$, and with it the dependence on $k_F$:
$$|U|\to\frac{Z}{gN_1}.$$

**The resistivity**

For $n_i$ uncorrelated impurities per area, the golden rule gives the rate from direction $\phi$ to $\phi'$ on the Fermi circle. Let it act on a distribution proportional to $\cos\phi$, and put $\phi'=\phi+\theta$. In $\cos\phi-\cos(\phi+\theta)=\cos\phi\,(1-\cos\theta)+\sin\phi\sin\theta$ the last term is odd in $\theta$ and averages to zero. The distribution thus relaxes at the rate
$$\frac1\tau=\frac{2\pi}{\hbar}\,n_iN_1\,\big\langle U^2(1-\cos\theta)\big\rangle,$$
where the brackets average over $\theta$. Here $N_1$ appears, not $gN_1$. The two species of the unpolarized gas have the same $\tau$, so in both states $\rho=m/(ne^2\tau)$.

For constant $U$ the average is $U^2$, because $\langle\cos\theta\rangle=0$. Therefore
$$\rho=\frac{m}{ne^2}\,\frac{2\pi}{\hbar}\,n_iN_1\,\frac{Z^2}{g^2N_1^2}
=\frac{2\pi m\,n_iZ^2}{g^2\hbar\,n e^2N_1}
=\frac{2\pi}{g^2}\,\frac{h}{e^2}\,\frac{Z^2n_i}{n}.$$
The last step uses $m/N_1=2\pi\hbar^2$ and $h=2\pi\hbar$. Explicitly,
$$\rho_0=\frac{\pi}{2}\frac{h}{e^2}\frac{Z^2n_i}{n},\qquad
\rho_P=2\pi\frac{h}{e^2}\frac{Z^2n_i}{n},\qquad \frac{\rho_P}{\rho_0}=4 .$$

A direct solution of the Boltzmann equation, with the collision operator written as a matrix over 300 directions, gives 3.9999 at $k_Fa=10^{-5}$. If the polarized gas is artificially given the screening of the unpolarized one, the ratio becomes 1.0000. The whole effect in this limit comes from the lost screening.

**How quickly the limit is reached**

Let $s=k_Fa$ for the unpolarized gas, which is also its $2k_F/q_{TF}$. With $x=\sin(\theta/2)$, the ratio $qa/g$ is $sx$ in the unpolarized state. In the polarized state it is $2\sqrt2\,sx$: $k_F$ has grown by $\sqrt2$ and $g$ has halved. Hence
$$\frac{\rho_P}{\rho_0}=4\,\frac{F(2\sqrt2\,s)}{F(s)},\qquad
F(y)=\left\langle\frac{1-\cos\theta}{(1+yx)^2}\right\rangle .$$
For small $y$, expand $(1+yx)^{-2}\approx1-2yx$. Since $1-\cos\theta=2x^2$, we need
$$\langle 2x^3\rangle=\frac1\pi\int_0^\pi2\sin^3\frac\theta2\,d\theta=\frac4\pi\int_0^{\pi/2}\sin^3\beta\,d\beta=\frac{8}{3\pi},$$
so $F\approx1-16y/(3\pi)$ and
$$\frac{\rho_P}{\rho_0}\approx4\left[1-\frac{16}{3\pi}\,(2\sqrt2-1)\,s\right]\approx4\,(1-3.10\,s).$$
The large coefficient makes the approach slow. With $n=1/(\pi r_s^2a^2)$ one has $s=\sqrt{2\pi n}\,a=\sqrt2/r_s$, which gives these Born ratios:

| $s$ | $r_s$ | $\rho_P/\rho_0$ |
|---|---|---|
| 0.01 | 141 | 3.88 |
| 0.1 | 14.1 | 3.07 |
| 1 | 1.41 | 1.26 |

Strong screening in this model therefore means large $r_s$, where interactions dominate the kinetic energy and random-phase screening has no small parameter to justify it. The value 4 is a clean limit of the equations, in a region where the equations themselves are doubtful.

In the opposite limit, $s\gg1$, the 1 in the denominator of $F$ can be dropped. Then $F(y)\approx\langle2x^2/(y^2x^2)\rangle=2/y^2$, and the ratio is $4s^2/(8s^2)=\frac12$. Screening no longer matters, and the faster electrons of the polarized gas are deflected less by the bare Coulomb potential. Polarization then lowers the resistivity. Within the Born model the two effects balance at $s\approx1.70$.

**Unit charges are too strong for the Born approximation**

The strong-screening potential satisfies $N_1|U|=Z/g$, which is not small for $Z=1$. To see the consequence, expand the full scattering amplitude in angular momentum, $T(\theta)=\sum_\ell t_\ell e^{i\ell\theta}$. Conservation of particle flux requires
$$1-2\pi iN_1t_\ell=e^{2i\delta_\ell}\quad\Rightarrow\quad|t_\ell|=\frac{|\sin\delta_\ell|}{\pi N_1}.$$
A constant potential has $\ell=0$ alone. To lowest order $t_0=U$, so $|\delta_0|=\pi N_1|U|=\pi Z/g$. The Born rate uses $\delta_0^2$ where flux conservation demands $\sin^2\delta_0\le1$. For $Z=1$ it exceeds the s-wave bound by a factor $(\pi/2)^2=2.47$ in the unpolarized gas and by a factor $\pi^2=9.87$ in the polarized one.

The factor 4 is thus a statement about small $Z$: let $Z\to0$ first, then $s\to0$. Since $Z^2$ cancels in the ratio, a small $Z$ does not change it.

The resistivity without the Born step follows by replacing $U$ with $T$ in the rate. Multiplying out the sums gives
$$\langle|T|^2(1-\cos\theta)\rangle=\tfrac12\sum_{\ell=-\infty}^{\infty}|t_\ell-t_{\ell+1}|^2=\frac{1}{\pi^2N_1^2}\sum_{\ell\ge0}\sin^2(\delta_\ell-\delta_{\ell+1}),$$
where $\delta_{-\ell}=\delta_\ell$ pairs the terms. Compared with the constant-potential result, $Z^2/g^2$ is replaced by the last sum over $\pi^2$:
$$\rho=\frac2\pi\,\frac{h}{e^2}\,\frac{n_i}{n}\sum_{\ell\ge0}\sin^2(\delta_\ell-\delta_{\ell+1}).$$

**Numbers for a narrow well**

Take rough values typical of a narrow AlAs quantum well whose occupied valley has its long axis along the growth direction, so that the in-plane mass is isotropic: $m=0.2\,m_e$, relative permittivity 10, $g^*=2$, $n=10^{11}$ cm$^{-2}$ and width 4.5 nm. The impurity density, $n_i=3\times10^9$ cm$^{-2}$, is chosen to give a plausible mobility.

The unpolarized Fermi energy is 1.20 meV, so free electrons are fully polarized above
$$B=\frac{2E_F}{g^*\mu_B}=20.7\ \text{T}.$$
I use 25 T and 0.3 K. The limiting formulas with $Z=1$ give
$$\rho_0=\frac\pi2\times25813\ \Omega\times0.03=1216\ \Omega,\qquad\rho_P=4\rho_0=4866\ \Omega,$$
or mobilities of $5.1\times10^4$ and $1.3\times10^4$ cm$^2$/Vs.

This gas is not in the strong-screening limit, however. With $a=2.65$ nm and $k_F=0.0793$ nm$^{-1}$, $s=0.21$ and $r_s=6.7$. In the polarized state $2k_F/q_{TF}$ is already 0.59. The full Born average gives 879 Ω and 2188 Ω, a ratio of 2.49. The first-order formula would give about 1.4, so $s$ is too large for it.

The other assumptions move this 2.49 as follows, each changed separately:

- **Born approximation.** I computed the phases $\delta_\ell$ in the screened potential, keeping its Thomas-Fermi form at all $q$. For $Z=0.005$, averaged over both signs of the charge, the ratio is again 2.49. For $Z=1$ it is 1.08 for attractive impurities (315 Ω and 341 Ω) and 1.87 for repulsive ones (119 Ω and 224 Ω). Nonlinear screening is still missing. The attractive potential also has a bound state, more than ten times deeper than the Fermi energy in both spin states. The calculation leaves it empty, whereas an electron caught there would largely neutralize the impurity. The values also depend strongly on the Thomas-Fermi form, because beyond lowest order the intermediate states involve $q>2k_F$, where $\Pi$ falls off. With the full $\Pi(q)$ derived above, the ratio becomes about 1.0 for attractive impurities and about 0.9 for repulsive ones (roughly 44 Ω and 38 Ω). These values therefore show that the Born error is large, but they neither fix its size nor serve as better predictions.
- **Exchange in the screening.** The Hubbard local-field correction replaces $g$ in $qa+g$ by $g-q/\sqrt{q^2+k_F^2}$. The ratio rises to 5.3, so 4 is not an upper bound. Even for $qa\to0$ this correction spoils the factor 4: with $\eta=q/\sqrt{q^2+k_F^2}$, the potential grows at each angle by $(2-\eta)/(1-\eta)$, which exceeds 2. The resistivity ratio would then tend to about 79, which shows how strongly the result depends on the treatment of exchange.
- **Finite width.** With impurities in the middle plane of the well, the Born ratio drops to 2.36, about 5% lower.
- **Field and temperature.** The field also mixes the two lowest subbands. For hard walls of separation $w$ their gap is $\Delta=3\pi^2\hbar^2/(2m_zw^2)$ and the matrix element of position has the size $z_{12}=16w/(9\pi^2)$. The coupling $eBp\,z_{12}/m$ lowers the energy by its square over $\Delta$, which raises the mass for motion perpendicular to the field by the fraction $2(eBz_{12})^2/(m\Delta)$. With an out-of-plane mass $m_z=1.1\,m_e$ this is 1.4%. The thermal energy is 2% of the unpolarized $E_F$; including it in the screening and in the average over electron energies lowers the Born ratio from 2.49 to about 2.43. In clean bands the thermally excited minority fraction is only about $4\times10^{-11}$. Disorder can leave far more minority electrons, through level broadening or through states bound to attractive impurities, and this estimate does not include them.

**Comparison with real wells**

In a modulation-doped well the dopants lie outside the electron plane, at a distance $d$. Each potential then acquires a factor $e^{-qd}$. For $k_Fd\gg1$ small angles dominate, with $q\approx k_F\theta$ and $1-\cos\theta\approx\theta^2/2$. If also $q_{TF}d\gg1$, screening is strong at the relevant $q\sim1/d$, and
$$\frac1\tau\propto\frac1{g^2}\int_0^\infty\theta^2e^{-2k_Fd\,\theta}\,d\theta\propto\frac{1}{g^2(k_Fd)^3}.$$
At fixed $n$ and $d$ the ratio tends to $4/(\sqrt2)^3=\sqrt2$. The limit is approached slowly: for the density used above and $d=30$ nm, the Born average for a thin sheet gives 1.21. Here the larger $k_F$ does matter, because the potential again depends on $q$.

For a well like this one I would therefore not expect a measured ratio of four on the strength of this derivation. For charged impurities the estimates above run from about 0.9 to 5.3, depending on which approximation is changed, and the treatment of unit charges and of exchange shifts the ratio most. A narrow well also scatters electrons from the roughness of its interfaces, which this model leaves out. With the same linear screening, roughness with a spectrum proportional to $e^{-q^2\Lambda^2/4}$ and $\Lambda$ from 1 to 5 nm would on its own give a Born ratio of about 4.8 to 4.3. A measured value near four would therefore not by itself confirm the impurity model. The remaining computed values are in the numerical output below.

## Calculated quantities

```
in-plane mass = 0.2 m_e, out-of-plane = 1.1 m_e
relative permittivity = 10.0, g-factor = 2.0
electron density = 1.00e+11 cm^-2
impurity density = 3.00e+09 cm^-2
well width = 4.5 nm
field = 25.0 T, temperature = 0.3 K
effective Bohr radius a = 2.646 nm
r_s = 6.74
unpolarized: k_F = 0.0793 nm^-1
unpolarized: q_TF = 0.7559 nm^-1
unpolarized: 2k_F/q_TF = 0.2097
polarized: k_F = 0.1121 nm^-1
polarized: q_TF = 0.3779 nm^-1
polarized: 2k_F/q_TF = 0.5932
unpolarized Fermi energy = 1.197 meV
full-polarization field (free electrons) = 20.68 T
h/e^2 = 25812.8 ohm
unpolarized, strong limit Z=1: rho = 1216.4 ohm
unpolarized, strong limit: mobility = 5.131e+04 cm2/Vs
polarized, strong limit Z=1: rho = 4865.6 ohm
polarized, strong limit: mobility = 1.283e+04 cm2/Vs
strong-limit ratio from collision matrix = 3.99988
ratio with screening held unpolarized = 0.99999
first-correction slope: matrix 3.0936, law 3.1040
weak-screening ratio from matrix = 0.5002
s = 0.001: r_s = 1414.21, Born ratio = 3.9876
s = 0.01: r_s = 141.42, Born ratio = 3.8799
s = 0.1: r_s = 14.14, Born ratio = 3.0744
s = 1.0: r_s = 1.41, Born ratio = 1.2590
Born ratio equals 1 at s = 1.704
unpolarized, Born at example s: rho = 879.2 ohm
unpolarized, Born: k_F x mean free path = 29.4
polarized, Born at example s: rho = 2187.5 ohm
polarized, Born: k_F x mean free path = 23.6
Born ratio at example s = 2.488
small-charge partial-wave ratio = 2.488
Born ratio with well width = 2.357
Born ratio with Hubbard exchange = 5.335
unpolarized: strong-limit Born / unitarity bound = 2.47
polarized: strong-limit Born / unitarity bound = 9.87
attractive Z=1 partial waves: rho unpol = 314.8 ohm, pol = 340.8 ohm, ratio = 1.083
repulsive Z=1 partial waves: rho unpol = 119.4 ohm, pol = 223.6 ohm, ratio = 1.873
orbital mass change (two-subband estimate) = 1.43 %
k_B T / E_F = 0.0216
minority-spin fraction = 4.3e-11
```
